# Intrinsic plasmon satellites in doped oxides: density law and first correction

## Result

A core level in a degenerate electron gas is suddenly emptied. Let $b$ be the intensity of the first intrinsic plasmon satellite divided by that of the no-loss line. At high density

$$
b=\frac{s}{\pi}\left[1-z_c+\frac{z_c}{8F_c}+\dots\right],\qquad
s=\frac{1}{a^*k_F},\qquad a^*=\frac{4\pi\epsilon_0\epsilon_\infty\hbar^2}{m^*e^2}.
$$

Here $k_F$ is the Fermi wavevector, $m^*$ the effective mass and $\epsilon_\infty$ the background dielectric constant. The number $z_c=q_c/2k_F$ marks the wavevector $q_c$ at which the plasmon meets the electron-hole continuum. It is the positive solution of

$$
z_c^2=\frac{s}{\pi}F_c,\qquad
F_c=\tfrac12\left[(1+z_c)\ln\left(1+\frac1{z_c}\right)-1\right].
$$

The leading term is $b=e^2/(4\pi^2\epsilon_0\epsilon_\infty\hbar v_F)$, with $v_F=\hbar k_F/m^*$. Since $k_F=(3\pi^2n)^{1/3}$, it scales as $n^{-1/3}$ when $m^*$ and $\epsilon_\infty$ are held fixed.

With $m^*$ and $\epsilon_\infty$ fixed, the satellite therefore gains weight relative to the no-loss line as the density falls, while the plasmon energy decreases as $n^{1/2}$. Low density alone does not guarantee a stronger satellite than in a simple metal: in the doped-oxide example below it is somewhat weaker.

The model is an isotropic gas at zero temperature with linear response in the random-phase approximation. The hole is a fixed point charge, and the photoelectron is at first ignored.

## From the core hole to a sum over plasmons

The hole shifts each plasmon oscillator. After $\mathbf q$ and $-\mathbf q$ are combined into standing waves, the Hamiltonian with the hole present is

$$
H=\sum_q\left[\hbar\omega_q a_q^\dagger a_q+g_q(a_q+a_q^\dagger)\right].
$$

Put $d_q=a_q+\beta_q$ with $\beta_q=g_q/\hbar\omega_q$. Then

$$
\hbar\omega_q d_q^\dagger d_q=\hbar\omega_q a_q^\dagger a_q+g_q(a_q+a_q^\dagger)+\frac{g_q^2}{\hbar\omega_q},
$$

so each mode is again an oscillator, with its energy lowered by $g_q^2/\hbar\omega_q$. The state before emission obeys $a_q|0\rangle=0$, hence $d_q|0\rangle=\beta_q|0\rangle$. It is a coherent state of the new oscillator, with Poisson weights $e^{-\beta_q^2}\beta_q^{2k}/k!$ for $k$ quanta. One quantum in mode $q$ and none elsewhere has weight $\beta_q^2$ relative to the no-loss line. Summing over modes,

$$
b=\sum_q\frac{g_q^2}{(\hbar\omega_q)^2}.
$$

When only plasmons are counted, the no-loss fraction is $e^{-b}$ and the one-plasmon fraction is $be^{-b}$. The power law belongs to the ratio $b$; a fraction of the total intensity follows it only for small $b$.

The coupling comes from the dielectric function $\epsilon(q,\omega)$, measured relative to $\epsilon_\infty$. Let $v_q=e^2/(\epsilon_0\epsilon_\infty q^2)$ and let $\chi$ be the density response per volume $V$. For $\omega>0$ its spectral form gives

$$
-\frac1\pi\,\mathrm{Im}\,\chi=\frac1V\sum_n|\langle n|\rho_q|0\rangle|^2\delta(\hbar\omega-E_n),
\qquad v_q\chi=\frac1\epsilon-1.
$$

The hole couples to $\rho_q$ with strength $v_q/V$. Its squared matrix elements per unit energy are therefore $(v_q/\pi V)\,\mathrm{Im}(-1/\epsilon)$. At the plasmon, $\epsilon\simeq(\partial_\omega\epsilon)(\omega-\omega_q+i0)$, so

$$
\mathrm{Im}\left(-\frac1\epsilon\right)=\frac{\pi\hbar}{\partial_\omega\epsilon}\,\delta(\hbar\omega-\hbar\omega_q),
\qquad g_q^2=\frac{v_q\hbar}{V\,\partial_\omega\epsilon}.
$$

With $\sum_q\to V\int4\pi q^2dq/(2\pi)^3$ the factors $q^2$ cancel:

$$
b=\frac{e^2}{2\pi^2\epsilon_0\epsilon_\infty\hbar}\int_0^{q_c}\frac{dq}{\omega_q^2\,\partial_\omega\epsilon}.
$$

Only the plasmon pole is counted here. Low-energy electron-hole pairs are assigned to the asymmetric main line. Pairs above the plasmon energy are also left out. They form a broad background under and beyond the satellite, with a weight of the same order in $s$ as $b$: about 0.08 in the oxide example below, where $b=0.172$. A measured satellite area therefore depends on how this background is subtracted.

**A first estimate.** Without dispersion, $\epsilon=1-\omega_p^2/\omega^2$ and $\partial_\omega\epsilon=2/\omega_p$, so $b=e^2q_c/(4\pi^2\epsilon_0\epsilon_\infty\hbar\omega_p)$. The cutoff $q_c=\omega_p/v_F$, where the phase velocity equals $v_F$, gives the leading law. A cutoff proportional to $k_F$ would instead give $n^{1/3-1/2}=n^{-1/6}$. The exponent thus rests on the cutoff, which the response function has to supply.

## The dielectric function

A total potential $\phi$ acting on free electrons drives the pair amplitude $p_{\mathbf k}=\langle c^\dagger_{\mathbf k}c_{\mathbf k+\mathbf q}\rangle$ according to

$$
\hbar\omega\,p_{\mathbf k}=(E_{\mathbf k+\mathbf q}-E_{\mathbf k})p_{\mathbf k}+(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\phi .
$$

Solve for $p_{\mathbf k}$ and sum over $\mathbf k$ and two spins. In the term with $f_{\mathbf k+\mathbf q}$, replace $\mathbf k$ by $-\mathbf k-\mathbf q$. With $\Delta=E_{\mathbf k+\mathbf q}-E_{\mathbf k}$,

$$
\epsilon=1-2v_q\int\frac{d^3k}{(2\pi)^3}f_{\mathbf k}\left[\frac1{\hbar\omega-\Delta}-\frac1{\hbar\omega+\Delta}\right].
$$

Now use units $k_F=v_F=\hbar=1$, in which $v_q=4\pi s/q^2$. Define $u=\omega/q$, the phase velocity over $v_F$, and $z=q/2$. Let $x$ be the component of $\mathbf k$ along $\mathbf q$, so that $\Delta=q(x+z)$. The occupied states at given $x$ fill a disk of area $\pi(1-x^2)$. Changing $x\to-x$ in the second term gives

$$
\epsilon=1-\frac{s}{\pi q^3}\,[J(u-z)-J(u+z)],\qquad J(a)=\int_{-1}^1\frac{1-x^2}{a-x}dx .
$$

Since $1-x^2=(1-a^2)+(a-x)(a+x)$,

$$
J(a)=g(a)+2a,\qquad g(a)=(1-a^2)\ln\frac{a+1}{a-1}.
$$

With $q=2z$ and $\kappa^2=4s/\pi$ this becomes

$$
\epsilon=1-\frac{\kappa^2}{q^2}F(u,z),\qquad
F=-\frac12-\frac{g(u+z)-g(u-z)}{8z}.
$$

Pairs can be excited when $|u-z|\le1$, so the undamped plasmon requires $u>1+z$. At the edge $g(u-z)=g(1)=0$ and $g(1+2z)=-4z(1+z)\ln(1+1/z)$. This gives the stated $F_c$. The plasmon condition $q^2=\kappa^2F$ becomes $4z_c^2=(4s/\pi)F_c$, the stated equation for $z_c$.

## Changing variable to phase velocity

In these units $b=(2s/\pi)\int dq/(\omega^2\partial_\omega\epsilon)$. At fixed $q$, $\partial_\omega\epsilon=-\kappa^2F_u/q^3$, where subscripts denote partial derivatives. On the plasmon curve $\kappa^2=q^2/F$, so

$$
\frac{dq}{\omega^2\partial_\omega\epsilon}=-\frac{F}{F_u}\,\frac{dq}{u^2q}.
$$

Differentiate $q^2=\kappa^2F(u,q/2)$ along the curve:

$$
\left(2q-\tfrac12\kappa^2F_z\right)dq=\kappa^2F_u\,du .
$$

Divide by $2q$ and use $\kappa^2F_z/4q=qF_z/4F=zF_z/2F$. This gives

$$
\frac{dq}{F_u}=\frac{q}{2F}\,\frac{du}{1-zF_z/2F}.
$$

As $q$ rises from 0 to $q_c$, $u$ goes from infinity to $1+z_c$. The minus sign reverses the limits, and

$$
b=\frac{s}{\pi}\int_{1+z_c}^{\infty}\frac{du}{u^2\,(1-zF_z/2F)} .
$$

The integral is to be read along the plasmon curve. At the edge $F_u$ and $F_z$ diverge logarithmically with $F_z/F_u\to-1$, so $du/dq\to\frac12$ and the curve meets the edge $u=1+q/2$ tangentially. Hence $u$ passes a minimum just before $q_c$ and then rises slightly to $1+z_c$. At the minimum $du$ and $1-zF_z/2F$ vanish together, and the integrand stays finite as a function of $q$. For small $s$ this end piece is negligible, roughly of order $z_c^5$, as estimated below.

**Leading term.** As $s\to0$ at fixed $u>1$, the plasmon wavevector vanishes as $\sqrt s$. Then $F\to-\frac12-\frac14g'(u)$. With $g'(u)=2-2u\ln[(u+1)/(u-1)]$,

$$
F\to\frac u2\ln\frac{u+1}{u-1}-1,\qquad zF_z\to0,\qquad z_c\to0 .
$$

The integral becomes $\int_1^\infty du/u^2=1$, so $b\to s/\pi$. No cutoff was chosen. The weight is distributed as $du/u^2$, so at this order half of it comes from plasmons with phase velocity above $2v_F$. A direct numerical integration over $q$ with the long-wave response gave 1.00000 times $s/\pi$.

## The first correction

Two changes occur at first order in $z_c$. The lower limit moves to $1+z_c$, which removes $1-1/(1+z_c)\simeq z_c$. In addition, $zF_z$ is not small in a thin layer next to the edge.

In that layer put $u-1=wz$, with $w\ge1$. Near $a=1$, $g(a)\simeq-2(a-1)\ln[2/(a-1)]$. Inserting $a-1=(w\pm1)z$ gives

$$
F\simeq-\frac12+\frac12\ln\frac2z-\frac14\left[(w+1)\ln(w+1)-(w-1)\ln(w-1)\right].
$$

At fixed $u$, $z\,\partial w/\partial z=-w$. The bracket has $w$-derivative $\ln[(w+1)/(w-1)]$, hence

$$
zF_z\simeq\frac12\left[\frac w2\ln\frac{w+1}{w-1}-1\right].
$$

This falls as $1/(6w^2)$ at large $w$, so the layer gives a convergent integral. Expand $1/(1-zF_z/2F)\simeq1+zF_z/2F$ and set $du\simeq z_cdw$, $F\simeq F_c$. These replacements have relative errors of order $1/F_c$, because $F$ changes by a number of order one across the layer while $F_c$ grows logarithmically. The expansion fails only where $zF_z$ is comparable to $2F_c$, which by the formula above means $w-1$ of order $2e^{-2-8F_c}$. That end piece contributes only about $z_c(w-1)$. Since $F_c\simeq\frac12[\ln(1/z_c)-1]$ for small $z_c$, this is of order $z_c^5$ and negligible here. The gain is

$$
\frac{z_c}{4F_c}\int_1^\infty\left[\frac w2\ln\frac{w+1}{w-1}-1\right]dw .
$$

An antiderivative is $\frac14(w^2-1)\ln[(w+1)/(w-1)]-\frac w2$. It vanishes at infinity and equals $-\frac12$ at $w=1$, so the integral is $\frac12$ and the gain is $z_c/8F_c$. This completes the stated result. The omitted terms are of order $z_c/F_c^2$ and $z_c^2$, up to logarithms.

For small $s$ the edge equation gives $z_c^2\simeq(s/2\pi)[\ln(1/z_c)-1]$. The relative correction is therefore of order $\sqrt{s\ln(1/s)}$, which vanishes slowly.

At $s=0.001$, $z_c=0.0216$ solves the edge equation: $F_c=1.47$ and $\sqrt{0.001\times1.47/\pi}=0.0216$. The predicted ratio to the leading law is $1-0.0216+0.0018=0.980$. Full Lindhard integration gives 0.9804. At $s=0.01$, $z_c=0.0575$ and $F_c=1.04$ give 0.949, against a converged value of 0.9504 (the 24-point quadrature in the output below gives 0.9505).

Because the correction lowers $b$ more at low density, it flattens the power law. The computed local exponent $d\ln b/d\ln n$ is $-0.3306$ at $s=0.001$, close to $-1/3$.

## Numbers for a doped oxide

Rough values for tin-doped indium oxide are $n=3\times10^{20}$ cm$^{-3}$, $m^*=0.30\,m_e$ and $\epsilon_\infty=4$. They give $k_F=2.071$ nm$^{-1}$, $a^*=0.706$ nm and $E_F=0.545$ eV. Then

$$
s=\frac1{0.706\times2.071}=0.684,\qquad b_{\rm lead}=\frac{0.684}{\pi}=0.218 .
$$

In the reduced units $\omega_p^2=4\pi s\,n$ with $n=1/3\pi^2$, and the energy unit is $2E_F$. Hence

$$
\hbar\omega_p=2E_F\sqrt{\frac{4s}{3\pi}}=1.09\times0.539\ \text{eV}=0.587\ \text{eV}.
$$

The Lindhard edge lies at $q_c=1.287$ nm$^{-1}$, so $z_c=1.287/(2\times2.071)=0.311$ and $F_c=\pi z_c^2/s=0.44$. The corrected formula gives a factor $1-0.311+0.088=0.78$; the full integration gives 0.790. Since $F_c$ is not large here, the expansion is outside its controlled range and this closeness is no general guarantee. The full result is $b=0.172$. If only plasmons are counted, the no-loss fraction is 0.84 and the first-satellite fraction 0.145; the pairs above the plasmon energy lower these to about 0.78 and 0.13. These two fractions depend on where the pairs are divided from the main line: the pair weight is 0.14 above $\hbar\omega_p/2$, 0.08 above $\hbar\omega_p$ and 0.04 above the energy at which the plasmon branch ends.

At fixed mass, raising $n$ from $10^{20}$ to $10^{21}$ cm$^{-3}$ moves the plasmon from 0.339 to 1.072 eV. The Lindhard $b$ falls from 0.241 to 0.119. At the example density its local exponent is $-0.308$.

## A second case: a nonparabolic band

Heavy doping fills states where the band is no longer parabolic. Take

$$
E(1+\alpha E)=\gamma,\qquad \gamma=\frac{\hbar^2k^2}{2m_0},
$$

with $m_0$ the band-edge mass. For long waves, $f_{\mathbf k}-f_{\mathbf k+\mathbf q}$ is confined to the Fermi surface. With $\mu$ the cosine between velocity and $\mathbf q$, the response involves

$$
\frac12\int_{-1}^1\frac{\mu\,d\mu}{u-\mu}=\frac u2\ln\frac{u+1}{u-1}-1 .
$$

This is the same $F(u)$. The density of states enters through $\kappa^2$, which dropped out of the leading integral. The leading law therefore survives with the true $v_F$, if changes of the Bloch functions are neglected.

Differentiating the band equation gives $(1+2\alpha E)\,dE/dk=\hbar^2k/m_0$, and squaring shows $1+2\alpha E=\sqrt{1+4\alpha\gamma}$. Thus $b\propto1/v_F\propto\sqrt{1+4\alpha\gamma_F}/k_F$. Since $\gamma\propto k^2$,

$$
\frac{d\ln b}{d\ln n}=\frac13\left[-1+\frac{4\alpha\gamma_F}{1+4\alpha\gamma_F}\right]=-\frac{1}{3(1+4\alpha\gamma_F)} .
$$

Rough values $m_0=0.20\,m_e$ and $\alpha=0.40$ eV$^{-1}$ give $\gamma_F=0.545\times0.30/0.20=0.82$ eV and $4\alpha\gamma_F=1.31$. The exponent is $-0.144$. The mass $\hbar k_F/v_F$ is $0.304\,m_e$, so the leading-law $b$ at this density hardly changes, but its density dependence is more than halved. Inserting this density-dependent mass into the parabolic Lindhard formula gives $b=0.174$ and an exponent of $-0.133$. That shortcut keeps the parabolic shape of the continuum edge. Evaluating the response with the nonparabolic band itself, still neglecting Bloch-function overlaps, gives $b\approx0.20$ and an exponent of about $-0.11$. A measured series of heavily doped samples should not be expected to follow $n^{-1/3}$ if its Fermi-level mass varies in this way.

## What low density does and does not explain

Consider a free-electron metal with $n=1.8\times10^{23}$ cm$^{-3}$, roughly the density of aluminium, and $m^*=m_e$, $\epsilon_\infty=1$. Its plasmon energy is 15.8 eV. Its leading-law $b$ is 0.344, and its Lindhard $b$ is 0.262.

The oxide gains a factor $(n_{\rm metal}/n)^{1/3}=8.43$ from low density. It loses a factor $\epsilon_\infty/(m^*/m_e)=13.33$ from background screening and light mass. The net factor is $8.43/13.33=0.63$, which takes 0.344 to 0.218. In this model the oxide satellite is thus somewhat weaker than the metal's, relative to the no-loss line. With the oxide's mass held fixed, the order reverses below about $8\times10^{19}$ cm$^{-3}$; with the nonparabolic band above, below about $5\times10^{19}$ cm$^{-3}$. These crossovers belong to the linear-response model, which is strained here. A Thomas-Fermi-screened unit charge binds an electron when $\kappa a^*<1.19$, with $\kappa$ the screening wavevector, and $\kappa a^*$ is about 1.1 both at $8\times10^{19}$ cm$^{-3}$ and in the metal. Even at the example density, where it is 1.36, the s-wave phase shift at $k_F$ is 0.74 against the Born value 0.59. The comparison is therefore not a prediction for measured spectra. What distinguishes it is its position: a satellite of comparable relative weight begins about 0.6 eV from the main line instead of about 16 eV. Plasmon dispersion spreads it up to 0.89 eV and 24 eV, with mean losses of 0.64 eV and 17 eV.

## Comparison with real films

The example's parameters are representative of a heavily doped film, but real films depart from the model in several ways. At 300 K, $k_BT/E_F=0.047$ and the thermal plasmon number is $1.4\times10^{-10}$, so temperature matters little. A rough mobility of 40 cm$^2$/Vs gives $\hbar/\tau=0.096$ eV, which broadens the satellite but leaves it distinct from the main line if other broadening is small. For a rough phonon energy of 0.06 eV, $(E_{\rm LO}/\hbar\omega_p)^2=0.010$, which supports the use of $\epsilon_\infty$.

The surface matters more. Outside the solid, carriers change the image factor from $(\epsilon_\infty-1)/(\epsilon_\infty+1)$ to 1. The extra relaxation energy at distance $d$ is $e^2/[8\pi\epsilon_0(\epsilon_\infty+1)d]$, and it belongs to surface modes. Their potential varies as $e^{-Q|z|}$, with $Q$ the wavevector along the surface and $z$ here the distance from it, so a hole at depth $d$ gains the same amount. Bulk modes vanish at the surface and lose $e^2/(16\pi\epsilon_0\epsilon_\infty d)$. For $d=2$ nm these energies are 0.072 and 0.045 eV. Surface and bulk quanta are now counted together in $b$, because their energies differ by less than the broadening $\hbar/\tau$. Dividing each by its quantum, with $\hbar\omega_s=\hbar\omega_p\sqrt{\epsilon_\infty/(\epsilon_\infty+1)}=0.525$ eV, gives

$$
\delta b=\frac{0.072}{0.525}-\frac{0.045}{0.587}=+0.060 .
$$

The departing photoelectron also drives surface modes, with the opposite sign to the hole. For a straight exit at speed $v$, and neglecting the short path inside, the time integrals of the two drives are $ie^{-Qd}/\omega_s$ and $1/(Qv-i\omega_s)$. The squared modulus of their difference exceeds the hole's own term by $(1-2e^{-Qd})/(Q^2v^2+\omega_s^2)$. Summed over $Q$ for a 1000 eV electron, this changes $b$ by $-0.025$; including the path inside would reduce the change to about $-0.020$. Both shifts are sizeable beside 0.172, though they partly cancel. They use a local response with a sharp surface, so they are estimates of size. Band bending, disorder and correlation beyond linear response are left out and could move the number further.

The numerical output follows.

## Calculated quantities

```
EXAMPLE (rough Sn-doped In2O3)
carrier density n = 3.0e+20 cm^-3
mass m* = 0.30 m_e, eps_inf = 4.0
Fermi wavevector = 2.071 nm^-1
Fermi energy (parabolic) = 0.545 eV
effective Bohr radius = 0.706 nm
s = 1/(a* k_F) = 0.684
plasmon energy = 0.587 eV
simple cutoff omega_p/v_F = 1.116 nm^-1
Lindhard edge cutoff = 1.287 nm^-1
b, leading law = 0.218
b, Lindhard = 0.172
Lindhard / leading law = 0.790
no-loss fraction exp(-b), Lindhard b = 0.842
first-satellite fraction b exp(-b) = 0.145
CHECKS OF THE LAW
long-wave q-integral / closed result = 1.00000
Lindhard / law at s=0.01: 0.9505
Lindhard / law at s=0.001: 0.9804
density exponent at s=0.001: -0.3306
LOCAL DENSITY EXPONENTS AT THE EXAMPLE
Lindhard, fixed mass: -0.308
leading law, nonparabolic band: -0.144
Lindhard with nonparabolic mass: -0.133
band-edge mass = 0.20 m_e, alpha = 0.40 /eV
nonparabolic mass at Fermi level = 0.304 m_e
TABLE n/cm^-3: fixed mass E_p/eV, b law, b Lindhard |
  nonparabolic E_p/eV, b Lindhard
1e+20: 0.339, 0.314, 0.241 | 0.368, 0.208
3e+20: 0.587, 0.218, 0.172 | 0.583, 0.174
1e+21: 1.072, 0.146, 0.119 | 0.933, 0.153
METAL COMPARISON (free electrons, rough Al density)
density = 1.8e+23 cm^-3
plasmon energy = 15.8 eV
b law = 0.344, b Lindhard = 0.262
oxide gain from low density = 8.43
oxide reduction eps_inf/m* = 13.33
NEGLECTED EFFECTS
T = 300 K: kT/E_F = 0.047
thermal plasmon number = 1.4e-10
mobility 40 cm2/Vs: hbar/tau = 0.096 eV
LO phonon 0.06 eV: (E_LO/E_p)^2 = 0.010
emission depth = 2.0 nm, electron energy = 1000 eV
surface plasmon energy = 0.525 eV
surface-mode relaxation gain = 0.0720 eV
bulk-mode relaxation loss = 0.0450 eV
change of b from surface = +0.060
plasma phase during exit omega_p d/v = 0.095 rad
surface plasmons by electron alone = 0.037
change of b from electron + interference = -0.025
```
